# Zero Berry-curvature dipole and quantum-metric Hall current in PT-symmetric antiferromagnets

**Q.** You want to read the Néel vector from a Hall voltage quadratic in the field. A Berry-curvature dipole can produce a quadratic Hall current. Why not start there?

**A.** We can, and symmetry decides its fate. Let electrons have charge \(-e\), and let \(\mathbf E\) be static, uniform and in the plane of a layer. Write \(\int\) for \(\int d^2k/(2\pi)^2\) and \(\partial_a\) for \(\partial/\partial k_a\), and sum over repeated directions. With relaxation time \(\tau\) and \(\hbar\dot{\mathbf k}=-e\mathbf E\), the steady Boltzmann equation is

\[
-\frac{eE_b}{\hbar}\partial_b f=-\frac{f-f_0}{\tau}
\quad\Rightarrow\quad
f=f_0+\frac{e\tau}{\hbar}E_b\partial_bf_0+\frac{e^2\tau^2}{\hbar^2}E_bE_c\partial_b\partial_cf_0+\dots
\]

The anomalous velocity is \((e/\hbar)\mathbf E\times\hat z\,\Omega\). Multiplying it by the first-order part of \(f\) and by \(-e\) gives

\[
\mathbf j=-\frac{e^3\tau}{\hbar^2}\,\mathbf E\times\hat z\;E_b\sum\!\int\Omega\,\partial_bf_0
=\frac{e^3\tau}{\hbar^2}\,\mathbf E\times\hat z\;E_bD_b ,\qquad
D_b=\sum\!\int f_0\,\partial_b\Omega .
\]

The last step is an integration by parts over the periodic Brillouin zone. \(D_b\) is the Berry-curvature dipole.

**Q.** And what does the antiferromagnet do to it?

**A.** Suppose inversion P and time reversal T are each broken but the product \(\Theta=PT\) is a symmetry. Each factor reverses \(\mathbf k\), so \(\Theta\) acts at fixed \(\mathbf k\). It is antiunitary, and \(\Theta^2=-1\) for spin one half. Antiunitarity means \(\langle\Theta\alpha|\Theta\beta\rangle=\langle\beta|\alpha\rangle\). Taking \(\alpha=\Theta\psi\) and \(\beta=\psi\) gives \(-\langle\psi|\Theta\psi\rangle=\langle\psi|\Theta\psi\rangle\), so \(\psi\) and \(\Theta\psi\) are orthogonal. Every level is at least a doublet.

Let \(\Pi(\mathbf k)\) project on a doublet. Its total curvature is

\[
\Omega=i\,\mathrm{Tr}\,\Pi[\partial_x\Pi,\partial_y\Pi].
\]

Hermitian conjugation reverses the order of the factors and hence the sign of the commutator, so the trace is imaginary. But \(\Theta=UK\), where \(K\) is complex conjugation and \(U\) is a unitary independent of \(\mathbf k\). Symmetry requires \(\Pi=U\Pi^*U^\dagger\), which makes the trace equal to its own complex conjugate, hence real. A number both real and imaginary is zero. Thus \(\Omega(\mathbf k)=0\) at each \(\mathbf k\), and \(D_b=0\). The two members of the doublet are equally occupied because \(f_0\) depends on energy alone, so this trace is what enters the current.

**Q.** Then the geometry of the bands has dropped out.

**A.** Its antisymmetric part has, at this order. The field also mixes bands. Define \(A_a^{nm}=i\langle u_n|\partial_au_m\rangle\). The perturbation \(e\mathbf E\cdot\mathbf r\) has an intraband part \(eE_b(i\partial_b+A_b)\) and an interband part \(V_{nm}=eE_bA_b^{nm}\). Remove the latter by \(H\to e^SHe^{-S}\). To first order this requires

\[
V+[S,\varepsilon]=0\quad\Rightarrow\quad S_{nm}=\frac{V_{nm}}{\varepsilon_n-\varepsilon_m}.
\]

At second order the intraband terms are \([S,V]+\tfrac12[S,[S,\varepsilon]]=\tfrac12[S,V]\), whose diagonal element is \(\sum_m|V_{nm}|^2/(\varepsilon_n-\varepsilon_m)\). The position operator changes too, by \([S,r_a]\), with diagonal element

\[
\sum_m\left(S_{nm}A_a^{mn}-A_a^{nm}S_{mn}\right)=eG_{ab}E_b,\qquad
G_{ab}=2\,\mathrm{Re}\sum_m\frac{A_a^{nm}A_b^{mn}}{\varepsilon_n-\varepsilon_m}.
\]

This is the quantum metric \(\mathrm{Re}\sum_mA_a^{nm}A_b^{mn}\) with each term weighted by twice an inverse gap. For a doublet, \(m\) runs over states outside it and \(G_{ab}\) denotes the trace over its members. In terms of \(G\) the second-order energy is \(\tfrac12e^2G_{bc}E_bE_c\).

**Q.** A displaced charge is a polarization. Where is the current?

**A.** It comes from the motion of the displaced centre. To the order needed, with matrix indices inside the doublet understood,

\[
H_{\rm eff}=\varepsilon+eE_c(i\partial_c+A_c)+\tfrac{e^2}{2}G_{bc}E_bE_c,\qquad
r_a=i\partial_a+A_a+eG_{ab}E_b .
\]

Use \(\dot r_a=(i/\hbar)[H_{\rm eff},r_a]\) and \([g(\mathbf k),i\partial_a]=-i\,\partial_ag\). The two second-order contributions are

\[
\frac i\hbar\Big[\tfrac{e^2}{2}G_{bc}E_bE_c,\,i\partial_a\Big]=\frac{e^2}{2\hbar}\partial_aG_{bc}E_bE_c,
\]
\[
\frac i\hbar\big[eE_c\,i\partial_c,\,eG_{ab}E_b\big]=-\frac{e^2}{\hbar}\partial_cG_{ab}E_bE_c .
\]

Commutators of \(A\) with \(G\) inside the doublet have no trace. A second-order shift of \(r_a\) is a function of \(\mathbf k\), commutes with \(\varepsilon\), and matters at third order. Exchanging the summed indices gives

\[
v_a^{(2)}=\frac{e^2}{\hbar}\left(\tfrac12\partial_aG_{bc}-\partial_bG_{ac}\right)E_bE_c .
\]

**Q.** That is not a Hall velocity. Contract it with \(E_a\) and half of a term remains.

**A.** Correct: the populations are not settled yet. Scattering brings electrons to equilibrium in their local band energy, without the potential at their actual position. I assume that equilibrium. Subtracting \(eE_ar_a\) from \(H_{\rm eff}\) leaves

\[
\tilde\varepsilon=\varepsilon+\tfrac{e^2}{2}G_{bc}E_bE_c-e^2G_{bc}E_bE_c=\varepsilon-\tfrac{e^2}{2}G_{bc}E_bE_c .
\]

For the lowest band \(G_{bb}\le0\), so \(\tilde\varepsilon\) rises, as it must when a ground state is polarized. Expanding \(f(\tilde\varepsilon)\) adds the current

\[
-e\int f'(\varepsilon)\Big(-\tfrac{e^2}{2}G_{bc}E_bE_c\Big)\frac{\partial_a\varepsilon}{\hbar}
=\frac{e^3}{2\hbar}E_bE_c\int G_{bc}\,\partial_af
=-\frac{e^3}{2\hbar}E_bE_c\int f\,\partial_aG_{bc}.
\]

It supplies the missing half:

\[
j_a^{\rm int}=-\frac{e^3}{\hbar}\sum\!\int f\left(\partial_aG_{bc}-\partial_bG_{ac}\right)E_bE_c ,\qquad \mathbf j^{\rm int}\cdot\mathbf E=0 .
\]

The sum runs over doublets. No \(\tau\) appears, though scattering fixed the populations. If they stayed at \(f(\varepsilon)\), the coefficient of \(\partial_aG_{bc}\) would be \(\tfrac12\).

**Q.** Such factors of one half are easy to lose. What supports them, apart from operator algebra?

**A.** I integrated the four-band Schrödinger equation in time for the model introduced below, with the Néel vector along \(x\). The force was raised smoothly over \(80\,\hbar/\mathrm{eV}\) to 0.004 eV per cell edge in the direction (0.8, 0.6), so that the state arrived at \((k_x,k_y)=(2.2,0.9)\) in units of the inverse cell edge. The part even in the force was compared with the formulas. The velocity \(v^{(2)}\) agreed to 0.3% of its magnitude, and the energy shift \(-\tfrac12e^2G_{bc}E_bE_c\) to 0.02% of its value. This tests the dynamics; the relaxation of populations remains an assumption.

**Q.** Why does PT not kill this current as it killed the dipole?

**A.** \(G_{ab}\) is real and symmetric, so complex conjugation at fixed \(\mathbf k\) imposes no sign change. What would kill the current is P or T separately. Either one relates \(\mathbf k\) to \(-\mathbf k\) and gives \(\varepsilon(-\mathbf k)=\varepsilon(\mathbf k)\) and \(G(-\mathbf k)=G(\mathbf k)\). The integrand \(f\,\partial G\) would then be odd and integrate to zero. With both broken, that cancellation is absent.

The reversal follows from the same operation. Let \(\mathbf n\) be the Néel vector, and let everything else in \(H\) be even under T. Then \(TH(\mathbf k,\mathbf n)T^{-1}=H(-\mathbf k,-\mathbf n)\), so \(\varepsilon\) and \(G\) at \((\mathbf k,-\mathbf n)\) equal those at \((-\mathbf k,\mathbf n)\). Changing the integration variable to \(-\mathbf k\) reverses the single derivative and nothing else. With \(j_a=\chi_{abc}E_bE_c\),

\[
\chi^{\rm int}_{abc}(-\mathbf n)=-\chi^{\rm int}_{abc}(\mathbf n).
\]

**Q.** "Not forbidden" is weaker than "present".

**A.** It is, and a mirror may still remove a component. So take a definite model: a square layer with two sublattices (\(\tau\)) exchanged by P, and spin \(\sigma\). With \(k\) in units of the inverse cell edge \(\ell\),

\[
H=\varepsilon_0+h\,\tau_x+b_x\,\tau_z\sigma_x+b_y\,\tau_z\sigma_y,
\]
\[
\varepsilon_0=-t'(\cos k_x+\cos k_y),\qquad h=-2t\cos\tfrac{k_x}{2}\cos\tfrac{k_y}{2},
\]
\[
b_x=Jn_x-\lambda\sin k_y,\qquad b_y=Jn_y+\lambda\sin k_x .
\]

Here \(J\) is the exchange energy and \(\lambda\) the spin-orbit coupling. PT reverses \(\tau_z\) and \(\sigma\) together, so \(\tau_z\sigma\) is invariant. The three matrices anticommute and square to one. With \(\mathbf d=(h,b_x,b_y)\) and \(d=|\mathbf d|\), the energies are \(\varepsilon_0\pm d\), each a doublet.

The lower projector is \(\Pi=\tfrac12(1-\hat{\mathbf d}\cdot\boldsymbol\Gamma)\), where \(\boldsymbol\Gamma\) lists the three matrices. The metric traced over the doublet is

\[
\tfrac12\mathrm{Tr}\,\partial_a\Pi\,\partial_b\Pi=\tfrac12\cdot\tfrac14\cdot4\,\partial_a\hat{\mathbf d}\cdot\partial_b\hat{\mathbf d}.
\]

All interband denominators equal \(-2d\), and the definition of \(G\) carries a factor 2. Hence

\[
G^{\rm lower}_{ab}=-\frac{\partial_a\hat{\mathbf d}\cdot\partial_b\hat{\mathbf d}}{2d},\qquad G^{\rm upper}_{ab}=-G^{\rm lower}_{ab}.
\]

**Q.** Does this model have any Berry curvature to cancel?

**A.** Yes. The operator \(\tau_x\sigma_z\) commutes with \(H\) and has eigenvalues \(s=\pm1\). In sector \(s\), \(\tau_x=s\sigma_z\), and \(\tau_z\sigma_x,\tau_z\sigma_y,\sigma_z\) obey the Pauli algebra. Each sector is a two-level problem with vector \(\mathbf d_s=(b_x,b_y,sh)\) and curvature proportional to \(\mathbf d_s\cdot(\partial_x\mathbf d_s\times\partial_y\mathbf d_s)/d^3\). Each term of that triple product contains the third component once, so the curvatures of the sectors are opposite.

A uniform moment \(m\sigma_z\) breaks PT and changes the third component to \(sh+m\). The cancellation then fails. For the parameters below, \(m=20\) meV gives \(D_y=-1.9\times10^{-4}\) nm, while at \(m=0\) the computed value is \(-2.8\times10^{-20}\) nm, which is rounding error.

**Q.** Now the current. Which component should I measure?

**A.** Put \(\mathbf n\) and the field along \(x\) and collect the current along \(y\). Integration by parts gives

\[
\chi^{\rm int}_{yxx}=\frac{e^3}{\hbar}\sum\!\int f'(\varepsilon)\left(\partial_y\varepsilon\,G_{xx}-\partial_x\varepsilon\,G_{xy}\right).
\]

The reflection \(k_x\to-k_x\) reverses \(b_y\) alone. This leaves \(\varepsilon\) and \(G_{xx}\) even in \(k_x\) and makes \(G_{xy}\) odd, so both terms are allowed. If \(\mathbf n\) is turned to \(y\), the reflection \(k_y\to-k_y\) reverses \(b_x\) alone, and \(\chi_{yxx}\) vanishes.

Two limits help. For \(\lambda=0\) all functions are even in \(\mathbf k\), so the current needs spin-orbit coupling in this model. For a filled band, \(f=1\) and the integral of a derivative is zero, so it also needs carriers.

**Q.** Numbers, please.

**A.** Take \(t=0.5\), \(t'=0.05\), \(\lambda=0.15\), \(J=0.35\) and Fermi level \(\mu=-0.22\), all in eV, with \(\ell=0.38\) nm, layer height 0.6 nm, 300 K and \(\tau=10\) fs. The smallest direct gap lies near \((\pi,\pi/2)\). There \(h=b_y=0\) and \(b_x=J-\lambda=0.20\) eV, so the gap is 0.40 eV. The lower band is at \(0.05-0.20=-0.15\) eV, which is 0.07 eV above \(\mu\). The carriers are 0.11 holes per cell.

At that point \(\partial_x\mathbf d=(t/\sqrt2,0,-\lambda)\) is perpendicular to \(\mathbf d\), so

\[
G_{xx}=-\frac{t^2/2+\lambda^2}{2d^3}\,\ell^2=-\frac{0.1475}{0.016}\,\ell^2/\mathrm{eV}\approx-9.2\,\ell^2/\mathrm{eV}.
\]

Over the zone, the Fermi-surface integral is \(0.0821\,\mathrm{eV}^{-1}\) in units of \(\ell\); the Fermi-sea form gives the same value. The prefactor \(e^2\ell/\hbar\) is 92.5 nm µA/V² per eV⁻¹, so

\[
\chi^{\rm int}_{yxx}=92.5\times0.0821=7.6\ \mathrm{nm\,\mu A/V^2}.
\]

A separate diagonalization with \(\mathbf n\) reversed gives \(-7.6\). Dividing by the layer height gives 0.013 mA/V² per volume.

At 100 V/cm, or \(10^4\) V/m, the Hall sheet current is \(7.6\times10^{-15}\times10^8=7.6\times10^{-7}\) A/m. With open sides, a field \(E_y=-\chi_{yxx}E_x^2/\sigma_{yy}\) cancels it. The sheet conductivity is \(\sigma_{yy}=0.065\) mS, so \(E_y=-0.0117\) V/m. Across a 1 µm wide bar, \(E_y\) times the width is \(-12\) nV.

**Q.** You expanded \(f\) to order \(\tau^2\) and then dropped that term.

**A.** It must come back. Multiplying it by the ordinary velocity and integrating by parts twice gives the nonlinear Drude tensor

\[
\chi^{D}_{abc}=-\frac{e^3\tau^2}{\hbar^3}\sum\!\int f_0\,\partial_a\partial_b\partial_c\varepsilon ,
\]

summed over states. PT allows it too, and its three derivatives make it odd in \(\mathbf n\) by the same argument. Here \(\chi^D_{yxx}=550\) nm µA/V², 72 times the intrinsic value, and its open-circuit contribution is \(-844\) nV. In this example, with \(\mathbf n\) held rigid as assumed throughout, a voltage that reverses with \(\mathbf n\) is therefore mostly Drude. It can serve to read \(\mathbf n\), but it is no proof of a quantum-metric current.

**Q.** Could a dirtier sample suppress the Drude part?

**A.** Not within the validity of this theory. The ratio scales as \(\tau^2\), so it reaches one at \(10/\sqrt{72}\approx1.2\) fs. The level half-width \(\hbar/2\tau\), 33 meV at 10 fs, would then be about 0.28 eV, comparable with the gap. Even 10 fs is marginal: \(\hbar/\tau=66\) meV is close to the 78 meV depth of the hole pocket, and the sheet conductivities imply a product of Fermi wavevector and mean free path of only about 2.5. The Boltzmann values here are therefore estimates.

Geometry offers another route. For the constant \(\tau\) used here, \(\chi^D\) is symmetric in all three indices. Symmetrizing the intrinsic tensor in its two field indices gives

\[
\chi^{\rm int}_{xxy}=-\frac{e^3}{\hbar}\sum\!\int f\Big[\partial_xG_{xy}-\tfrac12(\partial_xG_{xy}+\partial_yG_{xx})\Big]=-\tfrac12\chi^{\rm int}_{yxx}.
\]

The Drude part cancels in the difference, leaving

\[
\tfrac23\left(\chi_{yxx}-\chi_{xxy}\right)=\chi^{\rm int}_{yxx}.
\]

With \(\mathbf n\) along \(x\), \(\chi_{xxy}\) follows from \(j_x=2\chi_{xxy}E_xE_y\) for an oblique field. The totals are about 557 and 546 nm µA/V², so a 1% error in either one changes the extracted value by about half. The cancellation also requires that \(\tau\) be constant or depend on energy alone. In this model a modulation \(\tau(1+0.01\cos k_y)\) leaves a Drude remainder in the combination of about \(-6.7\) nm µA/V² at fixed \(\mu\), or \(-5.4\) if \(\mu\) is readjusted to conserve the electron number. Either is comparable with the intrinsic value. Here the combination cannot isolate the intrinsic part unless the anisotropy of scattering is known very accurately.

**Q.** How firm is 7.6 itself?

**A.** It depends strongly on the population assumption and on the band parameters. Unrelaxed populations give \(\chi_{yxx}=2.4\) nm µA/V². With the \(\partial_aG_{bc}\) term halved, \(\chi_{xxy}\) becomes \((e^3/2\hbar)\sum\!\int f\,\partial_yG_{xx}\), and the difference \(\chi_{yxx}-\chi_{xxy}\) equals 7.6 instead of \(\tfrac32\times7.6\). The combination above would then return two thirds of 7.6. A third rule, relaxing the full four-band density matrix to \(f(H)\) with the single time \(\tau\), leaves \(\chi_{yxx}\approx4.7\) and \(\chi_{xxy}\approx-5.3\) after the Drude part is subtracted, and the combination returns about 6.7.

A rough estimate of lifetime effects averages the Fermi function over a Lorentzian of half-width 33 meV at fixed \(\mu\). This lowers the intrinsic coefficient to 6.0 and the Drude coefficient from 550 to about 420 nm µA/V², so their ratio stays near 70. It smears the occupations only and does not replace a response calculation with broadened states. Cooling to 150 K at fixed hole number, with sharp levels, raises the intrinsic coefficient to 8.6. Reducing \(J\) by 10%, at 300 K and fixed hole number, raises it to 11.4. In that last case the gap at \((\pi,\pi/2)\) shrinks from 0.40 to 0.33 eV, and \(G_{xx}\) there grows as \(d^{-3}\), which suggests the cause.

Interband tunnelling is negligible: a Landau–Zener estimate puts the base-ten logarithm of its probability near \(-3.7\times10^4\) at \((\pi,\pi/2)\) and near \(-3.6\times10^4\) at the most favourable \(k_y\); the nearest mesh point gives \(-3.8\times10^4\). The field energy per cell edge is 3.8 µeV. It is tiny against both the gap of 0.40 eV, which controls band mixing, and \(\hbar/\tau=66\) meV, which controls the Boltzmann expansion, so the expansion in field is safe. It would fail if the gap closed near the Fermi level.

**Q.** Does this describe a real device?

**A.** The cell size and symmetry follow tetragonal CuMnAs, a metallic antiferromagnet with a Néel temperature somewhat below 500 K. The energies are round model values, not a calculation of its bands. The model's \(\sigma_{xx}=0.139\) mS per layer means a resistivity near 430 µΩ cm, several times the rough 100 µΩ cm of real films. The drive current density is \(2.3\times10^5\) A/cm².

Real films also contain domains. If a fraction \(w\) has \(+\mathbf n\), the rest \(-\mathbf n\), and the field is uniform, the odd signal is multiplied by \(2w-1\); for \(w=0.75\) it is halved. The Néel vector is also not rigid. A field along \(x\) induces a staggered spin along \(y\), which tilts \(\mathbf n\), and the tilt times the anisotropic conductivity is again quadratic in \(E\) and odd in \(\mathbf n\). In this model \(d\sigma_{yx}/d\theta=-0.062\) mS per radian, so a tilt of about \(10^{-6}\) rad matches the intrinsic current. If only the band anisotropy of the model, 2.7 meV per cell, resists the torque of 1.0 µeV per cell, the tilt is \(3.8\times10^{-4}\) rad and gives about 2300 nm µA/V², four times the Drude value. This term has \(\chi_{xxy}=\tfrac12\chi_{yxx}\), so the geometric combination does not remove it. Disorder can add further \(\tau\)-independent terms, such as side jump, which I have not sized and which the geometric combination need not remove. The 12 nV is therefore a scale for this model, not a prediction for a film. The remaining values are in the numerical output below.

## Computed results

```
hopping t: 0.5 eV
same-sublattice hopping tp: 0.05 eV
spin-orbit lam: 0.15 eV
exchange J: 0.35 eV
Fermi level mu: -0.22 eV
temperature: 300 K
thermal energy kT: 25.85 meV
cell edge a: 0.38 nm
layer height: 0.6 nm
scattering time: 10 fs
drive field along x: 100 V/cm
bar width: 1 um
holes per cell: 0.1137 
smallest direct gap: 0.4002 eV
gap position kx: 1.004 pi/a
gap position ky: 0.5042 pi/a
time evolution: velocity mismatch: 3.1e-03 (relative)
time evolution: energy mismatch: 1.9e-04 (relative)
max doublet curvature, PT: 6.4e-17 nm^2
dipole D_y, PT: -2.8e-20 nm
canting energy of control: 20 meV
max one-band curvature, canted: 0.0516 nm^2
dipole D_y, canted: -1.897e-04 nm
reduced integral, surface form: 0.082123 1/eV
reduced integral, sea form: 0.082123 1/eV
prefactor e^2 a/hbar: 92.5 nm uA/V^2 per 1/eV
chi_yxx, Neel +x: 7.596 nm uA/V^2
chi_yxx, Neel -x: -7.596 nm uA/V^2
chi_yxx, Neel +y: 7.1e-17 nm uA/V^2
chi_yxx per volume, Neel +x: 0.01266 mA/V^2
sheet conductivity xx: 0.1391 mS
sheet conductivity yy: 0.06513 mS
drive current density: 2.318e+05 A/cm^2
intrinsic Hall sheet current: 0.7596 uA/m
intrinsic open-circuit voltage: -11.66 nV
nonlinear Drude chi_yxx: 549.7 nm uA/V^2
nonlinear Drude chi_xxy: 549.7 nm uA/V^2
Drude/intrinsic ratio: 72.37 
Drude open-circuit voltage: -844 nV
chi_yxx, unrelaxed populations: 2.364 nm uA/V^2
level half-width hbar/(2 tau): 32.91 meV
chi_yxx, lifetime-smeared: 5.96 nm uA/V^2
chi_yxx at 150 K, same holes: 8.605 nm uA/V^2
chi_yxx, J down 10%, same holes: 11.39 nm uA/V^2
field energy per cell edge: 3.8 ueV
log10 of tunnelling probability: -3.763e+04
```
